Thermal Fading of Charge Quantization in a Single-Electron Box

**1. What the integral loses**

A small metal island behind a thin oxide holds a whole number of excess electrons. When a gate voltage is raised slowly at low temperature, the mean number climbs in steps. At high temperature many charge states are occupied, and it is tempting to replace the sum over them by an integral. The integral gives a mean charge strictly proportional to the gate voltage. The steps have gone, and nothing tells us how large the discarded remnant was. For the 5 nm nanocrystal treated below, kT at room temperature is about half the charging energy, and neither the staircase nor the straight line tells how much of the step structure survives.

Poisson summation separates the integral from its correction. The correction contains the factor exp(−π²kT/E_C), where E_C = e²/(2C) is the charging energy. Some observables also carry an algebraic factor in kT/E_C, so the exponential alone does not describe how every one of them fades.

**2. Energy of the box**

The island is coupled through a tunnel junction of capacitance C_t to a grounded electron reservoir, and through C_g to a gate at voltage V. Let C = C_t + C_g. The algebra uses atomic units, so e = 1 and E_C = 1/(2C). The island carries n excess electrons, hence charge −n; n may be negative.

If φ is the island potential, the island-side plates carry C_tφ and C_g(φ − V). Their sum must be −n:

Cφ − C_gV = −n, so φ = (x − n)/C, with x = C_gV.

The number x is the gate charge in units of e. The field energy is ½C_tφ² + ½C_g(φ − V)². The gate source has delivered the charge C_g(V − φ) at voltage V, and this work is subtracted. The reservoir is at zero potential and contributes no work. Thus

U = ½C_tφ² + ½C_g(φ − V)² − C_gV(V − φ)
= ½Cφ² − C_gVφ + ½C_gV² − C_gV² + C_gVφ
= ½Cφ² − ½C_gV².

The last term does not depend on n and cancels from all averages over n. The rest is

E_n = (n − x)²/(2C) = E_C(n − x)².

A fixed offset charge near the island would shift x by a constant.

**3. Mean charge from the partition function**

Assume that the island is in equilibrium with the reservoir, that tunnelling is weak enough for n to be a good label, and that the island's one-electron levels lie much closer together than kT. With t = kT/E_C,

Z(x) = Σ_n exp[−(n − x)²/t], n over all integers.

Differentiating one term with respect to x multiplies it by 2(n − x)/t. Therefore

Z′/Z = (2/t)(⟨n⟩ − x), or ⟨n⟩ − x = (t/2) d ln Z/dx.

The departure of the charge from the straight line is thus the slope of ln Z. If Z did not depend on x, the line would be perfectly straight.

**4. Poisson summation**

Replacing x by x + 1 merely relabels the integers, so Z has period 1. It is smooth, and equals its Fourier series Σ_k c_k exp(2πikx), with

c_k = ∫₀¹ Z(x) e^(−2πikx) dx = Σ_n ∫₀¹ exp[−(x − n)²/t] e^(−2πikx) dx.

Put u = x − n in the n-th integral. The phase becomes e^(−2πiku) e^(−2πikn), and the second factor is 1 because k and n are integers. The range becomes −n to 1 − n. These unit intervals cover the whole line once, so the sum of integrals is a single integral:

c_k = ∫ exp(−u²/t) cos(2πku) du ≡ G(k), u from −∞ to ∞.

The sine part vanished because it is odd. To evaluate G, treat k as continuous and differentiate:

G′(k) = −2π ∫ u exp(−u²/t) sin(2πku) du.

Since u exp(−u²/t) = −(t/2) d/du exp(−u²/t), this is

G′(k) = πt ∫ [d/du exp(−u²/t)] sin(2πku) du
= −2π²tk ∫ exp(−u²/t) cos(2πku) du = −2π²tk G(k).

The second line is an integration by parts with vanishing boundary terms. The solution is G(k) = G(0) exp(−π²k²t), and G(0) = √(πt) is the Gaussian integral. With q = exp(−π²t), and k paired with −k,

Z(x) = √(πt) [1 + 2q cos 2πx + 2q⁴ cos 4πx + 2q⁹ cos 6πx + …].

The leading 1 is what the integral approximation keeps. The other terms measure how well a Gaussian spread over the charge states can still resolve the unit spacing of the integers. Heating broadens the Gaussian in n and so narrows its Fourier transform, which is sampled at k = 1.

**5. The high-temperature ripples**

For π²t ≫ 1, q is small and one harmonic suffices. The relative ripple of Z has amplitude 2q, with no algebraic factor. To first order in q, ln Z = ½ ln(πt) + 2q cos 2πx, and so the free energy −kT ln Z has the ripple

δF = −2kT q cos 2πx.

The charge follows from the slope of ln Z, which is −4πq sin 2πx:

⟨n⟩ − x = −2πt q sin 2πx = −2π(kT/E_C) exp(−π²kT/E_C) sin 2πx.

One more derivative gives the slope of the charging curve:

d⟨n⟩/dx = 1 − 4π²t q cos 2πx.

The signs match the staircase. For x between 0 and ½ the charge lags behind the gate; between ½ and 1 it leads. The curve is steepest at x = ½, where n = 0 and n = 1 have equal energy, and flattest at integer x.

The condition is π²t ≫ 1, which is weaker than kT ≫ E_C. The factor π² ≈ 10 makes the ripple small well before kT reaches E_C.

**6. The harmonics at any temperature**

The size of the error, and the return of the staircase on cooling, follow from the exact Fourier series of f = Z′/Z. Extend x to a complex variable z and write Z = √(πt) Θ, where

Θ(z) = Σ_k q^(k²) e^(2πikz).

The series converges for every z because q < 1 is raised to the power k². A shift by iπt multiplies the k-th term by e^(−2π²tk) = q^(2k). Since k² + 2k = (k + 1)² − 1, relabelling k + 1 as k gives

Θ(z + iπt) = q⁻¹ e^(−2πiz) Θ(z), hence f(z + iπt) = f(z) − 2πi.

Consider the rectangle 0 ≤ Re z ≤ 1, 0 ≤ Im z ≤ πt. On the real axis Θ is positive, since Z is a sum of positive terms. The shift rule then excludes zeros on the top edge. On the vertical sides every term of Θ is positive. The contour therefore meets no zero.

The integral of f around the contour, divided by 2πi, counts the zeros inside. The vertical sides cancel by periodicity. Bottom minus top gives 2πi, so there is one simple zero. It lies at z₀ = ½ + iπt/2, because

Θ(z₀) = Σ_k (−1)^k q^(k² + k),

and replacing k by −1 − k leaves k² + k unchanged but reverses the sign. The sum equals its own negative and vanishes.

Now let a_m = ∫₀¹ f(x) e^(−2πimx) dx with m ≠ 0, and integrate f(z) e^(−2πimz) around the same rectangle. The residue of f at z₀ is 1. On the top edge f becomes f − 2πi and the exponential gains the factor e^(2π²mt); the constant −2πi integrates to zero. Hence

a_m (1 − e^(2π²mt)) = 2πi e^(−2πimz₀) = 2πi (−1)^m e^(π²mt).

Dividing by e^(π²mt) turns the bracket into −2 sinh(mπ²t), so

a_m = −πi (−1)^m / sinh(mπ²t).

Also a₀ = 0, because ln Z is periodic. Since a_(−m) = −a_m, each pair adds 2i a_m sin 2πmx to f. Multiplication by t/2 gives

⟨n⟩ − x = πt Σ_(m≥1) (−1)^m sin(2πmx) / sinh(mπ²t).

**7. Two limits**

The amplitude of the first harmonic is

A = πt/sinh(π²t) = 2πt q/(1 − q²).

The high-temperature law is therefore too small by the fraction q² of the exact amplitude. The second harmonic is smaller than the first by sinh(π²t)/sinh(2π²t) = 1/(2 cosh π²t), which is close to q when q is small.

As t → 0, sinh(mπ²t) → mπ²t, and the coefficients tend to (−1)^m/(πm). These belong to the sawtooth −x on −½ < x < ½, repeated with period 1:

2 ∫ (−x) sin(2πmx) dx = (−1)^m/(πm), x from −½ to ½.

Adding the line x to this sawtooth restores the staircase. With y = π²t, A = (1/π) y/sinh y. The power series of (sinh y)/y has only positive coefficients, so A falls steadily from 1/π as the temperature rises.

**8. A nanocrystal in oxide**

Take a metal nanocrystal 5 nm across in SiO₂, with 2 nm of tunnel oxide and 8 nm of control oxide. Choose C_t = 1.0 aF and C_g = 0.5 aF, hence C = 1.5 aF. In ordinary units,

E_C = e²/(2C) = 0.0534 eV,
gate period = e/C_g = 0.320 V,
E_C/(π²k) = 62.8 K.

Thus q = exp(−T/62.8 K). At 300 K, kT = 0.02585 eV and t = 0.484, so

π²t = 4.78, q = 0.0084,
A ≈ 2π × 0.484 × 0.0084 = 0.026 electron.

The table compares this law with the first sine harmonic of ⟨n⟩ − x. The latter was found by summing the Boltzmann weights at 128 equally spaced values of x in one period and projecting on sin 2πx. Amplitudes are in electrons, and the capacitances are fixed.

| T (K) | t | direct | law |
|---|---|---|---|
| 77 | 0.124 | 0.251 | 0.229 |
| 150 | 0.242 | 0.141 | 0.140 |
| 300 | 0.484 | 0.0256 | 0.0256 |
| 358 | 0.578 | 0.0121 | 0.0121 |

At 77 K, q = 0.293, and the law is low by q² = 8.6% of the direct value. At 150 K the deficit is already below 1%, although kT is only a quarter of E_C.

From 300 K to 358 K the amplitude falls to 0.47 of its value. The bare exponential predicts 0.40; the ratio of the two temperatures, which enters through the prefactor t, makes up the difference. Solving A = 0.01 numerically gives 373 K.

The slope is a more sensitive sign of discreteness. At 300 K, 4π²t q = 0.161, so the law gives slopes of 0.839 at x = 0 and 1.161 at x = ½. Numerical differentiation of the direct sum gives 0.842 and 1.164. Both are higher by 0.003 because the second harmonic adds 8π²t q² cos 4πx to the slope, and this cosine is 1 at both points.

The mean island potential also ripples. From φ = (x − n)/C, its amplitude is 2E_C A/e = 0.0027 V.

**9. Real devices and the neglected effects**

The dimensions and capacitances are rough values for a nanocrystal memory cell with a thin tunnel oxide. An isolated sphere of radius R in oxide has C = 4πε₀ε_rR, or 1.08 aF for ε_r = 3.9. Nearby conductors raise this value, so 1.5 aF is plausible, but it is not a computed capacitance of the cell. The uncertainty matters: from A ∝ t exp(−π²t), a small fractional rise in E_C at fixed temperature raises A by about π²t − 1 = 3.8 times that fraction at 300 K.

*Channel charge.* A silicon channel is not an ideal metal plate, and it serves as the electron reservoir only at gate voltages where it conducts. If its charge lies 1 nm deep, with ε_r = 11.7, treating the oxide and this layer as plates in series gives

C_t = 1.0 aF / [1 + (1/11.7)/(2/3.9)] = 0.86 aF.

Then E_C = 0.059 eV and the 300 K ripple becomes 0.037 electron, an increase of about 43%. This overestimates the effect, because the field of a small sphere spreads sideways and much of its capacitance does not depend on the gap. In a model of a conducting sphere between two metal planes, the silicon layer acts nearly like a further 1 nm × 3.9/11.7 = 0.33 nm of oxide. The total capacitance then falls by only about 3%, and the ripple rises by about 10%.

*Level density.* Adding n electrons to levels of density g costs a further n²/(2g). Completing the square raises the coefficient E_C by 1/(2g) and slightly lengthens the gate period. For free electrons the number N is proportional to E_F^(3/2), so g = 3N/(2E_F). A rough density of 60 electrons per nm³ gives N ≈ 3900, E_F = 5.6 eV and 1/(2g) = 0.0005 eV. The ripple rises by about 3%. This estimate uses the smooth average level density of a metal; in a nearly perfect sphere the levels bunch into shells, and the density at the Fermi level can differ from that average. In a semiconductor nanocrystal, confinement can make the level spacing comparable to kT or larger, and the simple sum for Z must then be changed.

*Tunnelling.* Take a barrier 3.5 eV above the Fermi level, an oxide mass of 0.42 electron masses and free electrons at energy E_F on both sides. Matching waves at the two faces gives a transmission of about 6 × 10⁻¹¹. An electron crossing the island at the Fermi speed and striking the barrier once per round trip escapes at roughly 10⁴ per second. The corresponding level width, about 6 × 10⁻¹² eV, is negligible beside kT. Tunnelling also sets a condition on the experiment: the gate must be swept slowly enough for the island charge to follow. The rate at which that charge relaxes depends on how many electrons lie within about kT of the Fermi level and on their angles of incidence, as well as on the escape rate of one electron. With the same barrier, a rough estimate is several hundred per second for a sphere above a plane, and nearly 10⁴ per second for a flat face of the same cross-section. Inside the barrier the wave decays as exp(−κd) with κ = 6.2 per nm, so one more nanometre of oxide reduces the rate by roughly exp(12.4), a factor of a few times 10⁵. A cell that retains its charge for a long time is out of equilibrium during that time, and this result does not describe its stored charge.

*Offset charges.* In an array, fixed charges shift x differently for each island. For a Gaussian spread σ, the integral of section 4 with t replaced by 2σ² multiplies the first harmonic by exp(−2π²σ²). An assumed σ = 0.2 gives 0.45, and the array average at 300 K drops from 0.026 to 0.012 electron per island. This lowers the average signal, not the ripple of each island.

*Oxide field.* In equilibrium the mean island potential stays near zero, so one gate period puts 0.320 V across 8 nm, a mean field of 0.40 MV/cm. The field at the island surface is higher. Without the island, 0.320 V across the 15 nm between channel and gate would give a uniform field E = 0.21 MV/cm. Outside an uncharged conducting sphere in this field, the potential is −E(r − R³/r²) cos θ, and its radial derivative at r = R gives a peak field of 3E = 0.64 MV/cm. The electron gained in each period adds e/(4πε₀ε_rR²) = 0.59 MV/cm on the gate side. The sum, which leaves out image charges in the electrodes, is about 1.2 MV/cm per period. Against a rough breakdown field of 10 MV/cm, this leaves room for a few periods, not for dozens.
